# Counting statistics and third cumulant of a single ballistic channel: verification in Python

```python
"""
Result under test: for one spin-resolved channel with constant transmission T,
zero temperature, bias V and long time t, the transferred electron number q has
  ln <exp(i lam q)> = N ln(1 + T (exp(i lam) - 1)),   N = e V t / h,
hence the third cumulant C3 = N T (1-T) (1-2T), which changes sign at T = 1/2.
q is the change of the particle number on the right between two measurements.
Lattice tests use hopping J = 1 and hbar = 1; f_L, f_R are Fermi functions.
"""
from functools import reduce
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm, block_diag
from scipy.optimize import minimize_scalar
from scipy.special import expit


def bernoulli_cumulants(p):
    """First three cumulants of a sum of independent yes/no variables."""
    return np.array([p.sum(), (p * (1 - p)).sum(),
                     (p * (1 - p) * (1 - 2 * p)).sum()])


def binomial_per_attempt(T):
    return np.array([T, T * (1 - T), T * (1 - T) * (1 - 2 * T)])


# ---- symbolic cumulants from the generating functions -----------------------
x, a, b, Ts = sp.symbols("x a b T", real=True)
log_binomial = sp.log(1 + Ts * (sp.exp(x) - 1))
third = sp.diff(log_binomial, x, 3).subs(x, 0)
assert sp.simplify(third - Ts * (1 - Ts) * (1 - 2 * Ts)) == 0
log_two_way = sp.log(1 + a * (sp.exp(x) - 1) + b * (sp.exp(-x) - 1))
third_two_way = sp.diff(log_two_way, x, 3).subs(x, 0)
two_way_formula = (a - b) - 3 * (a + b) * (a - b) + 2 * (a - b) ** 3
assert sp.simplify(third_two_way - two_way_formula) == 0
T_grid = np.linspace(0, 1, 200001)
c3_grid = binomial_per_attempt(T_grid)[2]
T_max, c3_max = T_grid[c3_grid.argmax()], c3_grid.max()
assert abs(T_max - (0.5 - np.sqrt(3) / 6)) < 1e-4
assert abs(c3_max - np.sqrt(3) / 18) < 1e-8

# ---- two-measurement statistics in Fock space against the determinant -------
rng = np.random.default_rng(4)
modes, half = 6, 3


def random_hermitian(n):
    m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (m + m.conj().T) / 2


lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = [reduce(np.kron, [parity] * j + [lower]
                     + [np.eye(2)] * (modes - j - 1)) for j in range(modes)]


def second_quantize(h):
    return sum(h[i, j] * annihilate[i].T @ annihilate[j]
               for i in range(modes) for j in range(modes))


h_one = random_hermitian(modes)
a_one = block_diag(random_hermitian(half), random_hermitian(half))
rho = expm(-second_quantize(a_one))
rho /= np.trace(rho)
U_many = expm(-1j * second_quantize(h_one))
right_one = np.diag([0.] * half + [1.] * half)
right_count = np.rint(np.diag(second_quantize(right_one)).real).astype(int)
lam = 1.1
chi_fock = 0
for n_start in range(half + 1):
    start = (right_count == n_start).astype(float)
    evolved = U_many @ (start[:, None] * rho * start) @ U_many.conj().T
    for n_end in range(half + 1):
        prob = np.diag(evolved)[right_count == n_end].sum()
        chi_fock += np.exp(1j * lam * (n_end - n_start)) * prob
occupation = np.linalg.inv(expm(a_one) + np.eye(modes))
u_one = expm(-1j * h_one)
count_plus = np.diag(np.exp(1j * lam * np.diag(right_one)))
transfer = u_one.conj().T @ count_plus @ u_one @ count_plus.conj()
chi_det = np.linalg.det(np.eye(modes) - occupation + occupation @ transfer)
fock_error = abs(chi_fock - chi_det)
assert fock_error < 1e-9


# ---- real-time lattice with a defect of energy-independent transmission -----
def defect_chain(T, sites):
    H = -np.eye(2 * sites, k=1) - np.eye(2 * sites, k=-1)
    H[sites - 1, sites] = H[sites, sites - 1] = -np.sqrt(T)
    H[sites - 1, sites - 1] = np.sqrt(1 - T)
    H[sites, sites] = -np.sqrt(1 - T)
    return np.linalg.eigh(H)


def lead_modes(sites):
    k = np.pi * np.arange(1, sites + 1) / (sites + 1)
    phi = np.sqrt(2 / (sites + 1)) * np.sin(np.outer(np.arange(1, sites + 1), k))
    return -2 * np.cos(k), phi


def right_probabilities(T, time, fill_left, fill_right, sites):
    energy, vec = defect_chain(T, sites)
    phi = lead_modes(sites)[1]
    start = block_diag(phi[:, :fill_left], phi[:, :fill_right])
    psi = vec @ (np.exp(-1j * energy * time)[:, None] * (vec.T @ start))
    on_right = psi[sites:]
    return np.linalg.eigvalsh(on_right.conj().T @ on_right)


sites, fill_left, fill_right = 200, 150, 50
k_fermi = np.pi * (fill_left + 0.5) / (sites + 1)
lattice_bias = -4 * np.cos(k_fermi)          # difference of the Fermi energies
t_early, t_late = 30.0, 80.0
lattice_attempts = lattice_bias * (t_late - t_early) / (2 * np.pi)
lattice_rows = []
for T in (0.25, 0.5, 0.75):
    early, late = [bernoulli_cumulants(
        right_probabilities(T, t, fill_left, fill_right, sites))
        for t in (t_early, t_late)]
    slope = (late - early) / lattice_attempts
    # tolerance: logarithmic terms divided by about 22 attempts
    assert np.all(np.abs(slope - binomial_per_attempt(T)) < 0.01)
    lattice_rows.append((T, *slope))

# full left lead, empty right lead: every probability is scaled by T
p_open = right_probabilities(1.0, 40.0, 120, 0, 120)
p_part = right_probabilities(0.3, 40.0, 120, 0, 120)
assert np.max(np.abs(p_part - 0.3 * p_open)) < 1e-8

# ---- thermal lattice determinant against the energy integral ----------------
sites_th, T_th, kT_th, mu_th, lam_th = 150, 0.3, 0.2, 0.5, 1.0
e_lead, phi = lead_modes(sites_th)
n_left = (phi * expit(-(e_lead - mu_th) / kT_th)) @ phi.T
n_right = (phi * expit(-(e_lead + mu_th) / kT_th)) @ phi.T
n_start = block_diag(n_left, n_right)
e_chain, v_chain = defect_chain(T_th, sites_th)
one = np.eye(2 * sites_th)
back_phase = np.r_[np.ones(sites_th), np.full(sites_th, np.exp(-1j * lam_th))]


def thermal_chi(time):
    u = (v_chain * np.exp(-1j * e_chain * time)) @ v_chain.T
    arrived = u[sites_th:].conj().T @ u[sites_th:]
    m = (one + (np.exp(1j * lam_th) - 1) * arrived) * back_phase
    return np.linalg.det(one - n_start + n_start @ m)


node, weight = np.polynomial.legendre.leggauss(200)
E_band, w_band = 2 * node, 2 * weight
fl = expit(-(E_band - mu_th) / kT_th)
fr = expit(-(E_band + mu_th) / kT_th)
integrand = np.log(1 + T_th * fl * (1 - fr) * (np.exp(1j * lam_th) - 1)
                   + T_th * fr * (1 - fl) * (np.exp(-1j * lam_th) - 1))
growth = np.exp(30.0 * np.sum(w_band * integrand) / (2 * np.pi))
thermal_error = abs(thermal_chi(60.0) / thermal_chi(30.0) / growth - 1)
assert thermal_error < 5e-3

# ---- example input: rough values for a GaAs quantum point contact -----------
e, h, kB = const.e, const.h, const.k
V, theta, hot = 50e-6, 0.020, 1.0            # V, K, K
barrier, subband = 1.0e-3, 3.0e-3            # eV, eV
Z, t_count = 50.0, 1e-9                      # ohm, s
rate = 2 * e * V / h                         # attempts per second, both spins
N_spin = e * V * t_count / h

# ---- finite counting time: eigenvalues of the sine kernel -------------------
node, weight = np.polynomial.legendre.leggauss(120)
tau, w_tau = N_spin * (node + 1) / 2, N_spin * weight / 2
kernel = np.sinc(tau[:, None] - tau) * np.sqrt(np.outer(w_tau, w_tau))
k_eig = np.linalg.eigvalsh(kernel)
v_edge = np.sum(k_eig * (1 - k_eig))
v_log = (np.log(2 * np.pi * N_spin) + 1 + np.euler_gamma) / np.pi ** 2
assert abs(k_eig.sum() - N_spin) < 1e-8
assert abs(v_edge - v_log) < 2e-3


def finite_time_c3(T):
    return bernoulli_cumulants(T * k_eig)[2]


for T in (0.2, 0.5, 0.8):
    shift = finite_time_c3(T) - N_spin * binomial_per_attempt(T)[2]
    assert abs(shift - 3 * T ** 2 * (1 - T) * v_edge) < 0.01


# ---- temperature: third cumulant per attempt, constant transmission ---------
def thermal_c3(T, kT_over_eV):
    edge = 0.5 + 40 * kT_over_eV
    E = np.linspace(-edge, edge, 20001)
    f_l = expit(-(E - 0.5) / kT_over_eV)
    f_r = expit(-(E + 0.5) / kT_over_eV)
    fwd, bwd = T * f_l * (1 - f_r), T * f_r * (1 - f_l)
    d, s = fwd - bwd, fwd + bwd
    return np.sum(d - 3 * s * d + 2 * d ** 3) * (E[1] - E[0])


for T in (0.2, 0.5, 0.8):
    assert abs(thermal_c3(T, 0.002) - binomial_per_attempt(T)[2]) < 0.01
cold_ratio, hot_ratio = kB * theta / (e * V), kB * hot / (e * V)
assert thermal_c3(0.8, cold_ratio) < 0 < thermal_c3(0.8, hot_ratio)


# ---- energy-dependent transmission of a parabolic barrier -------------------
def barrier_transmission(eps, X=20.0):
    """Integrate -psi''/2 - x^2 psi/2 = eps psi from the outgoing side."""
    p = np.sqrt(2 * eps + X ** 2)
    damp = X / (2 * p ** 2)                  # p'/(2p) at +X
    psi0 = 1 / np.sqrt(p) + 0j
    sol = solve_ivp(lambda s, y: [y[1], -(2 * eps + s * s) * y[0]], (X, -X),
                    [psi0, (1j * p - damp) * psi0], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incoming = np.sqrt(p) / 2 * (psi + (dpsi - damp * psi) / (1j * p))
    return 1 / abs(incoming) ** 2


for eps in (-0.22, 0.1):
    assert abs(barrier_transmission(eps) - expit(2 * np.pi * eps)) < 1e-3


def sloped_c3(T):
    """Window average of T(1-T)(1-2T), with T the value at window centre."""
    logit, span = np.log(T / (1 - T)), 2 * np.pi * V / barrier
    lo, hi = expit(logit - span / 2), expit(logit + span / 2)
    return (hi * (1 - hi) - lo * (1 - lo)) / span


node, weight = np.polynomial.legendre.leggauss(40)
for T in (0.2, 0.5, 0.8):
    T_E = expit(np.log(T / (1 - T)) + np.pi * V / barrier * node)
    direct = np.sum(weight * T_E * (1 - T_E) * (1 - 2 * T_E)) / 2
    assert abs(direct - sloped_c3(T)) < 1e-10


# ---- feedback of a noiseless series resistor --------------------------------
def series_c3(T, zeta):
    k1, k2, k3 = binomial_per_attempt(T)
    g = 1 + zeta * k1
    return k3 / g ** 4 - 3 * zeta * k2 ** 2 / g ** 5


def series_generator(field, T, zeta):
    """Best exponent over the transfer rate i; attempts occur at 1 - zeta i."""
    def cost(i):
        nu = 1 - zeta * i
        return (i * np.log(i / (nu * T)) - field * i
                + (nu - i) * np.log((nu - i) / (nu * (1 - T))))
    top = 1 / (1 + zeta) - 1e-9
    return -minimize_scalar(cost, bounds=(1e-9, top), method="bounded",
                            options={"xatol": 1e-10}).fun


step = 0.05
for T in (0.2, 0.5, 0.8):
    g = [series_generator(m * step, T, 0.3) for m in (-2, -1, 1, 2)]
    numeric = (g[3] - 2 * g[2] + 2 * g[1] - g[0]) / (2 * step ** 3)
    assert abs(numeric - series_c3(T, 0.3)) < 1e-3
zeta = 2 * e ** 2 * Z / h

# ---- printed numbers --------------------------------------------------------
print(f"largest C3/N = {c3_max:.4f} at T = {T_max:.4f}")
print(f"Fock space minus determinant: {fock_error:.1e}")
print(f"thermal lattice, relative error of growth: {thermal_error:.1e}")
print(f"lattice bias = {lattice_bias:.4f} J, attempts = {lattice_attempts:.2f}")
print("lattice slopes per attempt: T, C1, C2, C3, binomial C3")
for row in lattice_rows:
    print("  %.2f %.4f %.4f %.4f" % row,
          f"{binomial_per_attempt(row[0])[2]:.4f}")
print(f"bias = {V*1e6:.0f} uV, temperature = {theta*1e3:.0f} mK")
print(f"barrier energy = {barrier*1e3:.1f} meV, subband = {subband*1e3:.1f} meV")
print(f"series resistance = {Z:.0f} ohm, 2e^2Z/h = {zeta:.5f}")
print(f"attempt rate, both spins = {rate/1e9:.3f} per ns")
print(f"attempts per spin in {t_count*1e9:.0f} ns = {N_spin:.3f}")
print(f"kT/eV = {cold_ratio:.4f} at 20 mK, {hot_ratio:.3f} at 1 K")
for T in (0.2, 0.5, 0.8):
    c1, c2, c3 = binomial_per_attempt(T)
    print(f"T = {T:.1f}: current = {e*rate*c1*1e9:.4f} nA")
    print(f"  noise S2 at zero temperature = {e**2*rate*c2:.3e} A^2/Hz")
    print(f"  third cumulant S3 at zero temperature = {e**3*rate*c3:.3e} A^3/Hz^2")
    n = rate * t_count
    print(f"  zero temperature, long-time law over 1 ns: C1 {n*c1:.3f}, C2 {n*c2:.3f}, C3 {n*c3:.3f}")
    print(f"  C3 per attempt, ideal = {c3:.5f}")
    print(f"    at 20 mK = {thermal_c3(T, cold_ratio):.5f}")
    print(f"    at 1 K = {thermal_c3(T, hot_ratio):.5f}")
    print(f"    sloped transmission = {sloped_c3(T):.5f}")
    print(f"    series resistor = {series_c3(T, zeta):.5f}")
    print(f"    isolated window, 1 ns = {finite_time_c3(T)/N_spin:.5f}")
print(f"edge variance v = {v_edge:.4f}, log formula = {v_log:.4f}")
second = expit(np.log(0.8 / 0.2) - 2 * np.pi * subband / barrier)
print(f"second subband transmission at T = 0.8: {second:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
largest C3/N = 0.0962 at T = 0.2113
Fock space minus determinant: 0.0e+00
thermal lattice, relative error of growth: 5.9e-05
lattice bias = 2.8174 J, attempts = 22.42
lattice slopes per attempt: T, C1, C2, C3, binomial C3
  0.25 0.2500 0.1878 0.0943 0.0938
  0.50 0.5001 0.2510 0.0014 0.0000
  0.75 0.7501 0.1898 -0.0924 -0.0938
bias = 50 uV, temperature = 20 mK
barrier energy = 1.0 meV, subband = 3.0 meV
series resistance = 50 ohm, 2e^2Z/h = 0.00387
attempt rate, both spins = 24.180 per ns
attempts per spin in 1 ns = 12.090
kT/eV = 0.0345 at 20 mK, 1.723 at 1 K
T = 0.2: current = 0.7748 nA
  noise S2 at zero temperature = 9.931e-29 A^2/Hz
  third cumulant S3 at zero temperature = 9.547e-48 A^3/Hz^2
  zero temperature, long-time law over 1 ns: C1 4.836, C2 3.869, C3 2.321
  C3 per attempt, ideal = 0.09600
    at 20 mK = 0.10262
    at 1 K = 0.15929
    sloped transmission = 0.09564
    series resistor = 0.09541
    isolated window, 1 ns = 0.10075
T = 0.5: current = 1.9370 nA
  noise S2 at zero temperature = 1.552e-28 A^2/Hz
  third cumulant S3 at zero temperature = 0.000e+00 A^3/Hz^2
  zero temperature, long-time law over 1 ns: C1 12.090, C2 6.045, C3 0.000
  C3 per attempt, ideal = 0.00000
    at 20 mK = 0.02585
    at 1 K = 0.24723
    sloped transmission = 0.00000
    series resistor = -0.00072
    isolated window, 1 ns = 0.01858
T = 0.8: current = 3.0992 nA
  noise S2 at zero temperature = 9.931e-29 A^2/Hz
  third cumulant S3 at zero temperature = -9.547e-48 A^3/Hz^2
  zero temperature, long-time law over 1 ns: C1 19.344, C2 3.869, C3 -2.321
  C3 per attempt, ideal = -0.09600
    at 20 mK = -0.06953
    at 1 K = 0.15716
    sloped transmission = -0.09564
    series resistor = -0.09511
    isolated window, 1 ns = -0.07693
edge variance v = 0.5985, log formula = 0.5986
second subband transmission at T = 0.8: 2.6e-08
ALL CHECKS PASSED
```
